# Surface energy of nonstoichiometric hafnia in equilibrium with bulk HfO2: verification in Python

```python
"""
Result under test: surface energy of a nonstoichiometric HfO2 slab that is in
equilibrium with bulk HfO2 and with an oxygen reservoir,
    gamma = [E_slab - N_Hf*e_bulk + (2*N_Hf - N_O)*mu_O] / (2*A).
N_Hf, N_O : atoms in the slab;  A : area of one face;  e_bulk : energy of bulk
HfO2 per formula unit;  mu_O : oxygen chemical potential relative to half O2.
Energies are in eV relative to Hf metal and O2; lengths are in angstrom.
The slab energy is a coordination model with round parameters in the rough
regime of hafnia. It is not a first-principles calculation.
"""
from itertools import combinations
import numpy as np
from scipy import constants as sc
from scipy.special import logsumexp

LATTICE = 5.1            # cubic fluorite cell edge, angstrom
OXYGEN_BINDING = 5.7     # eV per fully coordinated O
HF_COST = 0.05           # eV per Hf, times (missing O neighbours)^2
ELECTRON_COST = 0.3      # eV per surplus electron
HOLE_COST = 2.6          # eV per missing electron
AREA = LATTICE**2
KB = sc.k / sc.e
TO_J_M2 = sc.e / sc.angstrom**2
SITES = [(0.25, 0.25), (0.75, 0.25), (0.25, 0.75), (0.75, 0.75)]


def build(layers, top, bottom):
    """Atoms in units of the cell edge; top and bottom list terminal O sites."""
    hf, ox = [], []
    for k in range(layers):
        pair = [(0, 0), (0.5, 0.5)] if k % 2 == 0 else [(0.5, 0), (0, 0.5)]
        hf += [(x, y, k / 2) for x, y in pair]
        if k < layers - 1:
            ox += [(x, y, k / 2 + 0.25) for x, y in SITES]
    ox += [(*SITES[i], (layers - 1) / 2 + 0.25) for i in top]
    ox += [(*SITES[i], -0.25) for i in bottom]
    return np.array(hf, float), np.array(ox, float)


def energy(atoms, height=None, electron_cost=ELECTRON_COST):
    """Model energy from counted bonds; height makes the crystal periodic in z."""
    hf, ox = atoms
    d = hf[:, None, :] - ox[None, :, :]
    d[..., :2] -= np.round(d[..., :2])
    if height is not None:
        d[..., 2] -= height * np.round(d[..., 2] / height)
    bonded = (d**2).sum(axis=-1) < 0.25
    z_ox, z_hf = bonded.sum(axis=0), bonded.sum(axis=1)
    surplus = 4 * len(hf) - 2 * len(ox)
    return (-OXYGEN_BINDING * np.sqrt(z_ox / 4).sum()
            + HF_COST * ((8 - z_hf)**2).sum()
            + electron_cost * max(surplus, 0) + HOLE_COST * max(-surplus, 0))


def crystal_energy(layers):
    return energy(build(layers, range(4), ()), height=layers / 2)


E_BULK = crystal_energy(2) / 4


def gamma(atoms, mu, e_bulk=E_BULK, electron_cost=ELECTRON_COST):
    n_hf, n_ox = len(atoms[0]), len(atoms[1])
    e_slab = energy(atoms, electron_cost=electron_cost)
    return (e_slab - n_hf * e_bulk + (2 * n_hf - n_ox) * mu) / (2 * AREA)


def symmetric(theta, layers=10):
    return build(layers, range(theta), range(theta))


# The two-layer crystal has 4 Hf atoms; a longer one must agree per Hf.
assert len(build(2, range(4), ())[0]) == 4
assert abs(crystal_energy(12) / 24 - E_BULK) < 1e-10

# Closed inventory: one crystal and gas become slab, smaller crystal and gas.
mu_grid = np.arange(-6.5, 2.0, 0.001)
e_before, e_rest = crystal_energy(40), crystal_energy(30)
inventory = []
for theta in range(5):
    slab = symmetric(theta)
    oxygen_to_gas = 160 - 120 - len(slab[1])
    work = energy(slab) + e_rest + oxygen_to_gas * mu_grid - e_before
    inventory.append(work / (2 * AREA))
    assert np.allclose(inventory[-1], gamma(slab, mu_grid), atol=1e-9)
inventory = np.array(inventory)

# The Hf potential that removes thickness dependence obeys bulk equilibrium.
for theta in range(5):
    thin, thick = symmetric(theta, 7), symmetric(theta, 16)
    for mu in (-5.0, -1.0):
        d_hf = len(thick[0]) - len(thin[0])
        d_ox = len(thick[1]) - len(thin[1])
        mu_hf = (energy(thick) - energy(thin) - d_ox * mu) / d_hf
        assert abs(mu_hf + 2 * mu - E_BULK) < 1e-9

# A wrong polymorph reference makes gamma drift with thickness.
REF_ERROR = 0.05
g_thin = gamma(symmetric(2, 10), 0.0, E_BULK - REF_ERROR)
g_thick = gamma(symmetric(2, 30), 0.0, E_BULK - REF_ERROR)
drift = (g_thick - g_thin) / (20 * LATTICE / 2)
volume_fu = LATTICE**3 / 4
assert abs(drift - REF_ERROR / (2 * volume_fu)) < 1e-9

# Inequivalent faces, one of them stoichiometric: the slab gives the sum of
# the two surface energies. A reduced face opposite an oxidised one would
# exchange electrons with it, and the sum would then fail.
for theta in range(5):
    mixed = build(10, range(theta), (0, 3))
    pair_sum = gamma(symmetric(theta), -3.0) + gamma(symmetric(2), -3.0)
    assert abs(2 * gamma(mixed, -3.0) - pair_sum) < 1e-9

# Cleavage of one crystal into Hf-ended and O-ended blocks.
cleavage = (energy(symmetric(0, 8)) + energy(symmetric(4, 12))
            - crystal_energy(20)) / (2 * AREA)
for mu in (-5.0, 0.0):
    total = gamma(symmetric(0), mu) + gamma(symmetric(4), mu)
    assert abs(total - cleavage) < 1e-9

# Crossings of neighbouring terminations: formula against a scan.
gamma_zero = np.array([gamma(symmetric(t), 0.0) for t in range(5)])
crossings = AREA * np.diff(gamma_zero)
winner = np.argmin(inventory, axis=0)
changes = np.where(np.diff(winner) != 0)[0]
assert len(changes) == 4
assert np.allclose(mu_grid[changes], crossings, atol=0.0021)

# Lower limit of HfO2 stability with an ordered suboxide Hf6O.
SUBOXIDE_ENERGY = -6.0   # eV per Hf6O, rough
metal_limit = E_BULK / 2
suboxide_limit = (E_BULK - SUBOXIDE_ENERGY / 6) / (2 - 1 / 6)
scan = np.arange(-6.5, 0.0, 0.0005)
phases = np.array([0 * scan, (SUBOXIDE_ENERGY - scan) / 6, E_BULK - 2 * scan])
hafnia_stable = scan[np.argmin(phases, axis=0) == 2]
assert abs(hafnia_stable.min() - suboxide_limit) < 0.0011
assert suboxide_limit > metal_limit

# Oxygen gas: closed formula against direct sums over molecular levels.
TEMP, PRESSURE = 773.0, 1e-6         # K, Torr
O2_MASS = 2 * 15.995 * sc.atomic_mass
O2_BOND = 1.21 * sc.angstrom
O2_QUANTUM = sc.h * sc.c * 1580e2    # J
ROT_CONST = sc.hbar**2 / (2 * (O2_MASS / 4) * O2_BOND**2)


def mu_gas(temp, torr):
    kt = sc.k * temp
    wavelength = sc.h / np.sqrt(2 * np.pi * O2_MASS * kt)
    q = 3 * kt / (torr * sc.torr * wavelength**3) * kt / (2 * ROT_CONST)
    q /= -np.expm1(-O2_QUANTUM / kt)
    return -0.5 * kt * np.log(q) / sc.e


def mu_gas_levels(temp, torr):
    kt = sc.k * temp
    box = 100e-9
    n = np.arange(1, 100001, dtype=float)
    q_line = np.exp(-(sc.h * n)**2 / (8 * O2_MASS * box**2 * kt)).sum()
    j = np.arange(1, 400, 2)         # only odd J occur for this molecule
    q_rot = ((2 * j + 1) * np.exp(-ROT_CONST * j * (j + 1) / kt)).sum()
    q_vib = np.exp(-O2_QUANTUM * np.arange(200) / kt).sum()
    volume = kt / (torr * sc.torr)
    q = 3 * (q_line / box)**3 * volume * q_rot * q_vib
    return -0.5 * kt * np.log(q) / sc.e


mu_anneal = mu_gas(TEMP, PRESSURE)
# Tolerance covers the small classical-rotation and finite-box corrections.
assert abs(mu_anneal - mu_gas_levels(TEMP, PRESSURE)) < 1e-4


def log_pressure(mu):
    """log10 of the O2 pressure in Torr that gives mu at the anneal."""
    return 2 * (mu - mu_gas(TEMP, 1.0)) / (KB * TEMP * np.log(10))


assert abs(log_pressure(mu_anneal) - np.log10(PRESSURE)) < 1e-9
mu_reduce = crossings[1]
log_p_reduce = log_pressure(mu_reduce)
log_volume = np.log10(sc.k * TEMP / sc.torr) - log_p_reduce

# Thermal exchange of terminal oxygen: all occupations of one surface cell.
KT = KB * TEMP
base = AREA * gamma(symmetric(2), 0.0)
cell_energy, cell_excess = [], []
for count in range(5):
    for chosen in combinations(range(4), count):
        slab = build(10, chosen, (0, 3))
        cell_energy.append(2 * AREA * gamma(slab, 0.0) - base)
        cell_excess.append(len(slab[1]) - 2 * len(slab[0]))
cell_energy, cell_excess = np.array(cell_energy), np.array(cell_excess)


def gamma_thermal(mu):
    return -KT * logsumexp(-(cell_energy - cell_excess * mu) / KT) / AREA


mu_test, step = -5.2, 0.002
weights = -(cell_energy - cell_excess * mu_test) / KT
weights = np.exp(weights - logsumexp(weights))
mean_excess = (weights * cell_excess).sum()
variance = (weights * cell_excess**2).sum() - mean_excess**2
g_lo, g_mid, g_hi = [gamma_thermal(mu_test + s) for s in (-step, 0, step)]
slope, curvature = (g_hi - g_lo) / (2 * step), (g_hi - 2 * g_mid + g_lo) / step**2
assert abs(slope + mean_excess / AREA) < 1e-4 * abs(slope) + 1e-6
assert abs(curvature + variance / (KT * AREA)) < 0.01 * abs(curvature)

# The main claims for the example. They rank the five flat terminations only;
# in this model a faceted surface can lie lower.
gamma_anneal = np.array([gamma(symmetric(t), mu_anneal) for t in range(5)])
gamma_limit = np.array([gamma(symmetric(t), suboxide_limit) for t in range(5)])
assert np.argmin(gamma_anneal) == 2 and np.argmin(gamma_zero) == 2
assert np.argmin(gamma_limit) == 0 and gamma_limit.min() > 0
assert suboxide_limit < mu_reduce < mu_anneal
config_shift = gamma_thermal(mu_anneal) - gamma_anneal[2]

# Electrons left by missing O fall into an electrode level 1 eV lower. The
# energy of separating the charge is left out, so the shift is an upper bound.
LEVEL_DROP = 1.0
reduced_zero = gamma(symmetric(1), 0.0, electron_cost=ELECTRON_COST - LEVEL_DROP)
mu_electrode = AREA * (gamma_zero[2] - reduced_zero)
assert abs(mu_electrode - mu_reduce - 2 * LEVEL_DROP) < 1e-9


def vibration(quantum):
    return quantum / 2 + KT * np.log(-np.expm1(-quantum / KT))


MODE_BULK, MODE_SOFT = 0.050, 0.035  # eV, rough
vib_oxygen = 3 * vibration(MODE_BULK)
vib_shift = 6 * (vibration(MODE_SOFT) - vibration(MODE_BULK)) / AREA
pv_term = 760 * sc.torr * volume_fu * sc.angstrom**3 / sc.e

# Unscreened polarization of a film, treated as a linear dielectric.
POLARIZATION, PERMITTIVITY, FILM_NM, BREAKDOWN = 20.0, 30.0, 10.0, 4.0
p_si = POLARIZATION * 1e-2
field = p_si / (sc.epsilon_0 * PERMITTIVITY)
depol = 0.5 * p_si * field * FILM_NM * 1e-9 / 2 / TO_J_M2
oxygen_screen = p_si * AREA * sc.angstrom**2 / (2 * sc.e)
assert field / 1e8 > BREAKDOWN

print(f"cell edge {LATTICE:.2f} A; face area {AREA:.2f} A^2")
print(f"O binding {OXYGEN_BINDING:.2f} eV; Hf cost {HF_COST:.2f} eV")
print(f"electron cost {ELECTRON_COST:.2f} eV; hole cost {HOLE_COST:.2f} eV")
print(f"bulk HfO2 energy {E_BULK:.3f} eV per formula unit")
print(f"volume per formula unit {volume_fu:.2f} A^3")
example = symmetric(1)
print(f"slab with 1 terminal O: N_Hf {len(example[0])}, N_O {len(example[1])}")
print(f"its energy {energy(example):.3f} eV")
print("gamma in eV/A^2 at mu_O = 0, anneal, Hf-rich limit:")
for t in range(5):
    print(f"  {t} terminal O, excess {t - 2:+d} per face: {gamma_zero[t]:.4f}, "
          f"{gamma_anneal[t]:.4f}, {gamma_limit[t]:.4f}")
print(f"stoichiometric gamma {gamma_zero[2] * TO_J_M2:.3f} J/m^2")
print(f"Hf-ended gamma at limit {gamma_limit[0] * TO_J_M2:.3f} J/m^2")
print(f"cleavage sum, Hf-ended + O-ended {cleavage:.4f} eV/A^2")
for t in range(4):
    print(f"crossing {t} to {t + 1} terminal O: mu_O {crossings[t]:.3f} eV")
print(f"pure Hf limit {metal_limit:.3f} eV")
print(f"Hf6O energy {SUBOXIDE_ENERGY:.1f} eV; its limit {suboxide_limit:.3f} eV")
print(f"anneal {TEMP:.0f} K, O2 pressure {PRESSURE:.0e} Torr")
print(f"mu_O of gas at anneal {mu_anneal:.3f} eV; kT {KT:.4f} eV")
print(f"log10(O2 pressure/Torr) to reduce surface {log_p_reduce:.1f}")
print(f"log10(volume per O2 molecule/m^3) there {log_volume:.1f}")
print(f"at mu_O {mu_test:.1f} eV: mean O excess {mean_excess:.3f} per cell")
print(f"  slope of gamma {slope:.5f} 1/A^2; number variance {variance:.3f}")
print(f"electrode level drop {LEVEL_DROP:.1f} eV: crossing {mu_electrode:.3f} eV")
print(f"  log10(O2 pressure/Torr) then {log_pressure(mu_electrode):.1f}")
print(f"configurational shift at anneal {config_shift:.4f} eV/A^2")
print(f"O mode quanta {MODE_BULK * 1e3:.0f} and {MODE_SOFT * 1e3:.0f} meV")
print(f"vibrational free energy per lattice O {vib_oxygen:.3f} eV")
print(f"shift from softened surface O {vib_shift:.4f} eV/A^2")
print(f"pV term at 760 Torr {pv_term:.1e} eV per formula unit")
print(f"reference error {REF_ERROR:.2f} eV: drift {drift * 10:.5f} eV/A^2 per nm")
print(f"  drift over {FILM_NM:.0f} nm {drift * 10 * FILM_NM:.4f} eV/A^2")
print(f"polarization {POLARIZATION:.0f} uC/cm^2; permittivity {PERMITTIVITY:.0f}")
print(f"unscreened field {field / 1e8:.2f} MV/cm")
print(f"rough breakdown field {BREAKDOWN:.1f} MV/cm")
print(f"field energy per face, {FILM_NM:.0f} nm film {depol:.4f} eV/A^2")
print(f"O change that screens it {oxygen_screen:.3f} per surface cell")
print("done: every assertion held")
```

It prints:

```
cell edge 5.10 A; face area 26.01 A^2
O binding 5.70 eV; Hf cost 0.05 eV
electron cost 0.30 eV; hole cost 2.60 eV
bulk HfO2 energy -11.400 eV per formula unit
volume per formula unit 33.16 A^3
slab with 1 terminal O: N_Hf 20, N_O 38
its energy -210.261 eV
gamma in eV/A^2 at mu_O = 0, anneal, Hf-rich limit:
  0 terminal O, excess -2 per face: 0.5459, 0.4307, 0.1097
  1 terminal O, excess -1 per face: 0.3410, 0.2834, 0.1229
  2 terminal O, excess +0 per face: 0.1438, 0.1438, 0.1438
  3 terminal O, excess +1 per face: 0.1772, 0.2348, 0.3953
  4 terminal O, excess +2 per face: 0.2183, 0.3335, 0.6545
stoichiometric gamma 2.303 J/m^2
Hf-ended gamma at limit 1.758 J/m^2
cleavage sum, Hf-ended + O-ended 0.7642 eV/A^2
crossing 0 to 1 terminal O: mu_O -5.331 eV
crossing 1 to 2 terminal O: mu_O -5.131 eV
crossing 2 to 3 terminal O: mu_O 0.869 eV
crossing 3 to 4 terminal O: mu_O 1.069 eV
pure Hf limit -5.700 eV
Hf6O energy -6.0 eV; its limit -5.673 eV
anneal 773 K, O2 pressure 1e-06 Torr
mu_O of gas at anneal -1.498 eV; kT 0.0666 eV
log10(O2 pressure/Torr) to reduce surface -53.4
log10(volume per O2 molecule/m^3) there 31.3
at mu_O -5.2 eV: mean O excess -0.685 per cell
  slope of gamma 0.02632 1/A^2; number variance 0.261
electrode level drop 1.0 eV: crossing -3.131 eV
  log10(O2 pressure/Torr) then -27.3
configurational shift at anneal -0.0046 eV/A^2
O mode quanta 50 and 35 meV
vibrational free energy per lattice O -0.053 eV
shift from softened surface O -0.0057 eV/A^2
pV term at 760 Torr 2.1e-05 eV per formula unit
reference error 0.05 eV: drift 0.00754 eV/A^2 per nm
  drift over 10 nm 0.0754 eV/A^2
polarization 20 uC/cm^2; permittivity 30
unscreened field 7.53 MV/cm
rough breakdown field 4.0 MV/cm
field energy per face, 10 nm film 0.0235 eV/A^2
O change that screens it 0.162 per surface cell
done: every assertion held
```
